# Nucleation Barrier of Coherent Strained Islands and Its Misfit Exponent: a numerical check

```python
"""
Result under test: a coherent island of fixed shape has free energy
    G(V) = Gamma*V**(2/3) - w*V,   w = kappa*Y*misfit**2,
and hence the nucleation barrier 4*Gamma**3/(27*w**2), proportional to
misfit**(-4) when Gamma does not depend on misfit and no other drive acts.
For a shallow cone, kappa = (1+nu)*(8/pi)*(Catalan-1/2)*slope.

Symbols: V island volume, Gamma surface coefficient, w elastic gain per
volume relative to the flat strained film, Y biaxial modulus, nu Poisson
ratio, slope = height/base radius. Energies in eV, lengths in nm.
"""
import numpy as np
from mpmath import catalan
from scipy import constants
from scipy.integrate import simpson
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import itj0y0, j0

# Rough round parameters, regime of Ge-rich alloy islands on Si(001)
MODULUS_GPA = 150.0
NU = 0.27
SURFACE_ENERGY = 6.0          # eV/nm^2, facet and wetting layer alike
SLOPE = 0.2
TEMPERATURE = 900.0           # K
ATOM_VOLUME = 0.022           # nm^3
BURGERS = 0.39                # nm
MISFIT = 0.03
# Trial sizes of effects left out of the basic model
TRIAL_DRIVE = 0.001           # eV per atom
TRIAL_FACET_STRESS = -1.0     # eV/nm^2 per unit misfit
TRIAL_EDGE = 0.05             # eV/nm

GPA_TO_EV_NM3 = 1e9 * 1e-27 / constants.e
MODULUS = MODULUS_GPA * GPA_TO_EV_NM3
KT = constants.k * TEMPERATURE / constants.e
CONE_FACTOR = 8 / np.pi * (float(catalan) - 0.5)


def relaxation_energy(slope, nu, radius=1.0, cells=60, growth=1.06, box=10.0):
    """Axisymmetric finite elements: relaxation energy of a cone on a
    half-space, for Y = 1 and misfit = 1. A uniform misfit stress in the
    flat part does no work, so it may fill the whole body."""
    step = radius / cells
    graded = [0.0]
    while graded[-1] < box:
        graded.append(graded[-1] + step)
        step *= growth
    depth_line = np.array(graded)
    radial_line = np.concatenate(
        [np.linspace(0, radius, cells + 1), radius + depth_line[1:]])
    rad, depth = np.meshgrid(radial_line, depth_line, indexing="ij")
    height = slope * np.maximum(radius - rad, 0)
    vert = -depth + height * (1 - depth / depth_line[-1])
    ids = np.arange(rad.size).reshape(rad.shape)
    corners = np.stack([ids[:-1, 1:], ids[1:, 1:],
                        ids[1:, :-1], ids[:-1, :-1]], axis=-1).reshape(-1, 4)
    xr, xz = rad.ravel()[corners], vert.ravel()[corners]
    count = len(corners)

    young = 1 - nu
    lame = young * nu / ((1 + nu) * (1 - 2 * nu))
    shear = young / (2 * (1 + nu))
    stiffness = np.zeros((4, 4))
    stiffness[:3, :3] = lame
    stiffness += np.diag([2 * shear] * 3 + [shear])

    sa, sb = np.array([-1, 1, 1, -1]), np.array([-1, -1, 1, 1])
    element_k = np.zeros((count, 8, 8))
    element_f = np.zeros((count, 8))
    for a in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
        for b in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
            shape = (1 + a * sa) * (1 + b * sb) / 4
            da, db = sa * (1 + b * sb) / 4, sb * (1 + a * sa) / 4
            ra, rb, za, zb = xr @ da, xr @ db, xz @ da, xz @ db
            det = ra * zb - za * rb
            dr = (np.outer(zb, da) - np.outer(za, db)) / det[:, None]
            dz = (np.outer(ra, db) - np.outer(rb, da)) / det[:, None]
            r_here = xr @ shape
            strain = np.zeros((count, 4, 8))
            strain[:, 0, 0::2] = dr
            strain[:, 1, 0::2] = shape / r_here[:, None]
            strain[:, 2, 1::2] = dz
            strain[:, 3, 0::2] = dz
            strain[:, 3, 1::2] = dr
            weight = 2 * np.pi * r_here * det
            element_k += (strain.transpose(0, 2, 1) @ (stiffness @ strain)
                          * weight[:, None, None])
            element_f += weight[:, None] * (strain[:, 0] + strain[:, 1])

    dofs = np.stack([2 * corners, 2 * corners + 1], axis=-1).reshape(-1, 8)
    size = 2 * rad.size
    rows, cols = np.repeat(dofs, 8, axis=1), np.tile(dofs, (1, 8))
    matrix = coo_matrix((element_k.ravel(), (rows.ravel(), cols.ravel())),
                        shape=(size, size)).tocsr()
    force = np.bincount(dofs.ravel(), element_f.ravel(), minlength=size)
    fixed = np.zeros(size, dtype=bool)
    fixed[2 * ids[0]] = True                  # no radial motion on the axis
    for edge_nodes in (ids[-1], ids[:, -1]):  # clamped far boundaries
        fixed[2 * edge_nodes] = True
        fixed[2 * edge_nodes + 1] = True
    free = np.flatnonzero(~fixed)
    motion = spsolve(matrix[free][:, free].tocsc(), force[free],
                     permc_spec="MMD_AT_PLUS_A")
    return 0.5 * force[free] @ motion


def cone_volume(radius, slope):
    return np.pi * slope * radius**3 / 3


def gain_density(misfit, slope=SLOPE):
    return MODULUS * (1 + NU) * CONE_FACTOR * slope * misfit**2


def nucleus(misfit, slope=SLOPE, fraction=None, stiffening=1.0,
            drive=0.0, facet_stress=0.0, edge=0.0):
    """Critical radius and barrier by direct maximization over radius."""
    if fraction is None:
        gain = gain_density(misfit, slope)
    else:
        gain = MODULUS * fraction * misfit**2
    gain = gain * stiffening + drive
    facet = SURFACE_ENERGY + facet_stress * misfit

    def minus_energy(radius):
        facet_area = np.pi * radius * np.hypot(radius, slope * radius)
        surface = facet * facet_area - SURFACE_ENERGY * np.pi * radius**2
        line = 2 * np.pi * radius * edge
        return gain * cone_volume(radius, slope) - surface - line

    found = minimize_scalar(minus_energy, bounds=(1e-4, 1000),
                            method="bounded", options={"xatol": 1e-9})
    return found.x, -found.fun


def local_exponent(**effects):
    ratio = 1.01
    upper = nucleus(MISFIT * ratio, **effects)[1]
    lower = nucleus(MISFIT / ratio, **effects)[1]
    return np.log(upper / lower) / (2 * np.log(ratio))


# Cone self-energy: reciprocal-space integral against the closed form
q = np.linspace(0.01, 400, 200001)
load_transform = (itj0y0(q)[0] - q * j0(q)) / q**2
cone_integral = 2 * np.pi * simpson(load_transform**2, x=q)
cone_closed = 8 / 3 * (float(catalan) - 0.5)
assert abs(cone_integral / cone_closed - 1) < 1e-4  # finite q cutoff

# Full elasticity, extrapolated to zero slope, for two Poisson ratios
limits = {}
for nu_test in (0.10, NU):
    per_slope = [relaxation_energy(s, nu_test) / cone_volume(1, s) / s
                 for s in (0.02, 0.04)]
    limits[nu_test] = 2 * per_slope[0] - per_slope[1]
    # tolerance covers mesh, clamped box and second-order slope terms
    assert abs(limits[nu_test] / ((1 + nu_test) * CONE_FACTOR) - 1) < 0.01

# Gain proportional to volume: same cell size and box, doubled radius
small = relaxation_energy(SLOPE, NU, radius=1, cells=40, box=15)
large = relaxation_energy(SLOPE, NU, radius=2, cells=80, box=15)
volume_ratio = cone_volume(2, SLOPE) / cone_volume(1, SLOPE)
assert abs(large / small / volume_ratio - 1) < 0.01  # mesh and box error

# Finite slope of the example, with mesh and box convergence
unit_volume = cone_volume(1, SLOPE)
fraction_full = relaxation_energy(SLOPE, NU) / unit_volume
fraction_coarse = relaxation_energy(SLOPE, NU, cells=30,
                                    growth=1.12) / unit_volume
fraction_box = relaxation_energy(SLOPE, NU, box=20) / unit_volume
mesh_shift = fraction_full / fraction_coarse - 1
box_shift = fraction_box / fraction_full - 1
assert abs(mesh_shift) < 0.02 and abs(box_shift) < 0.01
assert 0 < fraction_full < 1  # cannot release more than is stored
fraction_shallow = (1 + NU) * CONE_FACTOR * SLOPE

# Barrier: direct maximum against both closed forms
w = gain_density(MISFIT)
cost = SURFACE_ENERGY * (np.sqrt(1 + SLOPE**2) - 1)
gamma_coefficient = np.pi * cost * (3 / (np.pi * SLOPE))**(2 / 3)
radius_star, barrier = nucleus(MISFIT)
volume_star = cone_volume(radius_star, SLOPE)
assert abs(4 * gamma_coefficient**3 / (27 * w**2) / barrier - 1) < 1e-8
assert abs(4 * np.pi / 3 * cost**3 / (SLOPE * w)**2 / barrier - 1) < 1e-8
assert abs((2 * gamma_coefficient / (3 * w))**3 / volume_star - 1) < 1e-5
assert abs(2 * cost / (SLOPE * w) / radius_star - 1) < 1e-5
exponent = local_exponent(fraction=fraction_full)
assert abs(exponent + 4) < 1e-5

# With free slope and equal surface energies the barrier falls as slope^2
slope_ratio = nucleus(MISFIT, slope=0.02)[1] / nucleus(MISFIT, slope=0.01)[1]
assert abs(slope_ratio - 4) < 0.004

# Effects that change the exponent
drive = TRIAL_DRIVE / ATOM_VOLUME
barrier_drive = nucleus(MISFIT, drive=drive)[1]
exponent_drive = local_exponent(drive=drive)
assert abs(exponent_drive + 4 * w / (w + drive)) < 1e-3

barrier_stress = nucleus(MISFIT, facet_stress=TRIAL_FACET_STRESS)[1]
exponent_stress = local_exponent(facet_stress=TRIAL_FACET_STRESS)
cost_change = TRIAL_FACET_STRESS * MISFIT * np.sqrt(1 + SLOPE**2)
predicted = -4 + 3 * cost_change / (cost + cost_change)
assert abs(exponent_stress - predicted) < 1e-3

radius_edge, barrier_edge = nucleus(MISFIT, edge=TRIAL_EDGE)
exponent_edge = local_exponent(edge=TRIAL_EDGE)
area_term, volume_term = np.pi * cost, np.pi * SLOPE * w / 3
line_term = 2 * np.pi * TRIAL_EDGE
root = np.sqrt(area_term**2 + 3 * volume_term * line_term)
assert abs((area_term + root) / (3 * volume_term) / radius_edge - 1) < 1e-5
assert exponent < exponent_edge < -1

barrier_full = nucleus(MISFIT, fraction=fraction_full)[1]
barrier_stiff = nucleus(MISFIT, stiffening=1.1)[1]
barrier_mixed = nucleus(0.9 * MISFIT)[1]


# Flat-film critical thickness from force balance on a 60-degree dislocation
def thickness_scale(misfit):
    return BURGERS * (1 - NU / 4) / (8 * np.pi * (1 + NU) * misfit * 0.5)


def critical_thickness(misfit):
    scale = thickness_scale(misfit)
    return brentq(lambda h: h - scale * (np.log(h / BURGERS) + 1),
                  scale, 1e4)


def height_excess(misfit):
    return SLOPE * nucleus(misfit)[0] - critical_thickness(misfit)


misfit_cross = brentq(height_excess, 0.003, MISFIT)
assert height_excess(0.9 * misfit_cross) > 0 > height_excess(
    1.1 * misfit_cross)

print(f"biaxial modulus: {MODULUS_GPA:.0f} GPa; Poisson ratio: {NU:.2f}")
print(f"1 GPa in eV/nm^3: {GPA_TO_EV_NM3:.4f}")
print(f"surface energy, both surfaces: {SURFACE_ENERGY:.1f} eV/nm^2")
print(f"facet slope: {SLOPE:.2f}; angle: "
      f"{np.degrees(np.arctan(SLOPE)):.1f} degrees")
print(f"temperature: {TEMPERATURE:.0f} K; kT: {KT:.4f} eV")
print(f"atomic volume: {ATOM_VOLUME:.3f} nm^3")
print(f"Catalan constant: {float(catalan):.6f}")
print(f"cone integral / (s^2 R^3), numerical: {cone_integral:.5f}")
print(f"cone integral / (s^2 R^3), closed: {cone_closed:.5f}")
print(f"cone factor (8/pi)(C-1/2): {CONE_FACTOR:.5f}")
for nu_test, value in limits.items():
    print(f"kappa/slope, nu={nu_test:.2f}: elements {value:.4f}, "
          f"formula {(1 + nu_test) * CONE_FACTOR:.4f}")
print(f"gain ratio for doubled radius: {large / small:.3f}")
print(f"kappa at example slope, shallow formula: {fraction_shallow:.4f}")
print(f"kappa at example slope, elements: {fraction_full:.4f}")
print(f"kappa shift on mesh refinement: {100 * mesh_shift:.3f} %")
print(f"kappa shift on box doubling: {100 * box_shift:.3f} %")
print(f"main misfit: {MISFIT:.3f}")
print(f"surface cost per base area: {cost:.5f} eV/nm^2")
print(f"surface coefficient Gamma: {gamma_coefficient:.4f} eV/nm^2")
print(f"elastic gain density w: {w:.4f} eV/nm^3")
print(f"critical volume: {volume_star:.2f} nm^3; atoms: "
      f"{volume_star / ATOM_VOLUME:.0f}")
print(f"critical height: {SLOPE * radius_star:.3f} nm")
for misfit in (0.02, 0.03, 0.04):
    r_value, g_value = nucleus(misfit)
    print(f"misfit {misfit:.2f}: R* {r_value:.2f} nm, barrier "
          f"{g_value:.3f} eV = {g_value / KT:.1f} kT")
print(f"local exponent, basic model: {exponent:.4f}")
print(f"barrier ratio, slope 0.02 to 0.01: {slope_ratio:.4f}")
print(f"barrier with full elasticity: {barrier_full:.3f} eV")
print(f"barrier with 10 % stiffer solid: {barrier_stiff:.3f} eV")
print(f"barrier with misfit of film and island both cut 10 %: {barrier_mixed:.3f} eV")
print(f"trial supersaturation: {TRIAL_DRIVE:.3f} eV/atom = "
      f"{drive:.4f} eV/nm^3")
print(f"  barrier {barrier_drive:.3f} eV, exponent {exponent_drive:.3f}")
print(f"trial facet-energy slope: {TRIAL_FACET_STRESS:.1f} eV/nm^2")
print(f"  barrier {barrier_stress:.3f} eV, exponent {exponent_stress:.3f}")
print(f"trial edge energy: {TRIAL_EDGE:.2f} eV/nm")
print(f"  barrier {barrier_edge:.3f} eV, exponent {exponent_edge:.3f}")
print(f"Burgers vector length: {BURGERS:.2f} nm")
print(f"flat-film critical thickness at main misfit: "
      f"{critical_thickness(MISFIT):.2f} nm")
print(f"misfit where nucleus height equals it: {misfit_cross:.4f}")
print(f"  common height there: {critical_thickness(misfit_cross):.2f} nm")
print("no test failed")
```

It prints:

```
biaxial modulus: 150 GPa; Poisson ratio: 0.27
1 GPa in eV/nm^3: 6.2415
surface energy, both surfaces: 6.0 eV/nm^2
facet slope: 0.20; angle: 11.3 degrees
temperature: 900 K; kT: 0.0776 eV
atomic volume: 0.022 nm^3
Catalan constant: 0.915966
cone integral / (s^2 R^3), numerical: 1.10924
cone integral / (s^2 R^3), closed: 1.10924
cone factor (8/pi)(C-1/2): 1.05925
kappa/slope, nu=0.10: elements 1.1639, formula 1.1652
kappa/slope, nu=0.27: elements 1.3434, formula 1.3452
gain ratio for doubled radius: 8.012
kappa at example slope, shallow formula: 0.2690
kappa at example slope, elements: 0.2447
kappa shift on mesh refinement: 0.409 %
kappa shift on box doubling: 0.020 %
main misfit: 0.030
surface cost per base area: 0.11882 eV/nm^2
surface coefficient Gamma: 1.0585 eV/nm^2
elastic gain density w: 0.2267 eV/nm^3
critical volume: 30.16 nm^3; atoms: 1371
critical height: 1.048 nm
misfit 0.02: R* 11.79 nm, barrier 17.306 eV = 223.1 kT
misfit 0.03: R* 5.24 nm, barrier 3.418 eV = 44.1 kT
misfit 0.04: R* 2.95 nm, barrier 1.082 eV = 13.9 kT
local exponent, basic model: -4.0000
barrier ratio, slope 0.02 to 0.01: 3.9991
barrier with full elasticity: 4.133 eV
barrier with 10 % stiffer solid: 2.825 eV
barrier with misfit of film and island both cut 10 %: 5.210 eV
trial supersaturation: 0.001 eV/atom = 0.0455 eV/nm^3
  barrier 2.372 eV, exponent -3.332
trial facet-energy slope: -1.0 eV/nm^2
  barrier 1.399 eV, exponent -5.040
trial edge energy: 0.05 eV/nm
  barrier 5.128 eV, exponent -3.310
Burgers vector length: 0.39 nm
flat-film critical thickness at main misfit: 2.00 nm
misfit where nucleus height equals it: 0.0098
  common height there: 9.84 nm
no test failed
```
